# Why rounding fractional coordinates can miss the nearest periodic image

Take a rhombus with edge $a$ and an angle of 60° between its edge vectors $\mathbf a_1$ and $\mathbf a_2$. Its short diagonal also has length $a$ and cuts it into two equilateral triangles. The long diagonal has length $\sqrt3\,a$. The diagonals bisect each other, so the centre of the rhombus is $\sqrt3\,a/2\approx0.87a$ from the two corners on the long diagonal, and $a/2$ from the two corners on the short one.

Now let the rhombus be a cell of a periodic lattice. All four corners are copies of one atom, and a second atom sits just short of the centre, at fractional coordinates $(0.49,0.49)$ measured from a corner on the long diagonal. Both coordinates round to zero, so rounding assigns this atom to the corner from which it was measured. That corner is among the far ones. The near ones, at the ends of the short diagonal, are reached by changing one coordinate by a whole unit, which makes that coordinate slightly larger in magnitude, $-0.51$ instead of $0.49$, and the distance much smaller.

## What rounding minimises

Write a displacement as $\mathbf d=\sum_i s_i\mathbf a_i$. Its periodic images have coordinates $s_i-n_i$ with integer $n_i$. With the metric $G_{ij}=\mathbf a_i\cdot\mathbf a_j$, the squared length of an image is

$$r^2=\sum_{ij}(s_i-n_i)\,G_{ij}\,(s_j-n_j).$$

Rounding chooses each $n_i$ as the integer nearest to $s_i$. This minimises $\sum_i(s_i-n_i)^2$, which is a different function.

If the cell vectors are orthogonal, $G$ is diagonal and $r^2=\sum_iG_{ii}(s_i-n_i)^2$. Each term depends on one integer, so each can be minimised separately, and rounding gives a nearest image for every displacement. Unequal edges do no harm.

If some pair of vectors is not orthogonal, say $G_{12}\neq0$, rounding fails for some displacements. Set all coordinates except $s_1=s$ and $s_2=t$ to zero, with both magnitudes below $1/2$, so that rounding changes nothing. Subtracting $\mathbf a_1$ changes the squared length by

$$\Delta=G_{11}\left[(s-1)^2-s^2\right]+2G_{12}\left[(s-1)t-st\right]=G_{11}(1-2s)-2G_{12}t.$$

Give $t$ the sign of $G_{12}$ and let $s$ approach $1/2$ from below. The first term tends to zero while the second stays negative, so the shifted image is shorter. Rounding is therefore right for all displacements if and only if the cell vectors are mutually orthogonal. The slightest skew produces failures, though perhaps few.

## The displacement (0.49, 0.49)

In the 60° rhombus $G_{11}=G_{22}=a^2$ and $G_{12}=a^2/2$, so an image with coordinates $(s,t)$ has

$$\frac{r^2}{a^2}=s^2+t^2+st.$$

The product $st$ is what rounding ignores. It lengthens displacements whose coordinates have equal signs and shortens those with opposite signs. Take $a=1.2$ nm. The four candidates are:

- $(0.49,0.49)$: $r^2/a^2=3(0.2401)=0.7203$, so $r=0.849a=1.018$ nm.
- $(-0.51,0.49)$: $r^2/a^2=0.2601+0.2401-0.2499=0.2503$, so $r=0.500a=0.600$ nm.
- $(0.49,-0.51)$: the same length, by exchange of the coordinates.
- $(-0.51,-0.51)$: $r^2/a^2=3(0.2601)=0.7803$, so $r=0.883a=1.060$ nm.

Rounding returns the first, which is 1.70 times too long. The two nearest images are exactly tied, so in this case the nearest distance is unique but the nearest image is not.

The tie is not the cause of the failure. The displacement $(0.49,0.255)$ also rounds to itself, with length 0.787 nm. Its image $(-0.51,0.255)$ has length 0.530 nm. This is less than $a/2$, and it is shown below that such an image is the unique nearest one.

The outcome of rounding also depends on how the lattice is described. Replace $\mathbf a_2$ by $\mathbf a_2'=\mathbf a_2-\mathbf a_1$, which spans the same lattice with an angle of 120°. Then

$$0.49\,\mathbf a_1+0.49\,\mathbf a_2=0.98\,\mathbf a_1+0.49\,\mathbf a_2'.$$

Rounding now subtracts $\mathbf a_1$ and leaves $-0.02\,\mathbf a_1+0.49\,\mathbf a_2'=-0.51\,\mathbf a_1+0.49\,\mathbf a_2$, one of the two nearest images. The new basis is no better in general: reversing $\mathbf a_1$ turns 120° back into 60°, so equally many displacements fail, though not all the same ones. Half of them fail in both bases, because the second coordinate is unchanged. A nearest distance is a property of the lattice, whereas a rounded distance is a property of the lattice and the chosen basis.

## Which displacements fail

Rounding folds every displacement into the parallelogram $|s|,|t|\le1/2$. The points closer to the origin than to any other lattice point form the Wigner-Seitz cell, which for the 60° rhombus is a regular hexagon. The two cells have equal area but different shapes. Rounding fails in the parts of the parallelogram that stick out of the hexagon.

To find these parts, let the angle be $\gamma$ with $60^\circ\le\gamma\le90^\circ$, and put $c=\cos\gamma$, so $0\le c\le1/2$. We first need to know how far away the nearest image can be in terms of $n_i$. Let $\mathbf b_i$ be the reciprocal vectors, defined by $\mathbf b_i\cdot\mathbf a_j=\delta_{ij}$. Then $s_i=\mathbf b_i\cdot\mathbf d$, and $|\mathbf b_i|=1/h_i$, where $h_i$ is the perpendicular distance between the opposite cell faces $s_i=\pm1/2$. Hence any displacement obeys

$$|s_i|\le\frac{|\mathbf d|}{h_i}.$$

After rounding, the length $R$ is at most that of the corner $(1/2,1/2)$, so $R^2\le a^2(1+c)/2$. Both widths are $h=a\sin\gamma$, so $h^2=a^2(1-c)(1+c)$ and

$$\frac{R^2}{h^2}\le\frac{1}{2(1-c)}\le1.$$

The nearest image is no longer than $R$, so $|s_i-n_i|\le1$. Since $|s_i|\le1/2$, this gives $|n_i|\le3/2$, and $n_i$ can be only $-1$, 0 or 1.

The change in $r^2/a^2$ on subtracting $n\mathbf a_1+m\mathbf a_2$ is

$$\Delta_{nm}=n^2+m^2+2cnm-2n(s+ct)-2m(t+cs).$$

Suppose first that $s,t\ge0$. Then

$$\Delta_{10}=1-2(s+ct),\qquad \Delta_{01}=1-2(t+cs),$$

$$\Delta_{11}=2(1+c)(1-s-t)\ge0,\qquad \Delta_{1,-1}=2(1-c)(1-s+t)>0.$$

The shift $(-1,1)$ follows from the last one by exchanging $s$ and $t$, and the remaining three shifts lengthen the displacement. So rounding fails when $s+ct>1/2$ or $t+cs>1/2$.

Suppose next that $s\ge0$ and $t=-v\le0$. The three shifts that point towards the displacement give

$$\Delta_{10}=1-2s+2cv,\quad \Delta_{0,-1}=1-2v+2cs,\quad \Delta_{1,-1}=2(1-c)(1-s-v),$$

and none is negative. Of the others, $\Delta_{-1,0}=1+2s-2cv$ and $\Delta_{01}=1+2v-2cs$ are at least $1-c$; $\Delta_{11}=2(1+c)(1-s+v)$ and $\Delta_{-1,-1}=2(1+c)(1+s-v)$ are positive, as is $\Delta_{-1,1}=2(1-c)(1+s+v)$. Rounding is right here. The remaining two quadrants follow by inversion.

At 60° the failure condition is $2s+t>1$ or $s+2t>1$ for positive coordinates. At $(0.49,0.49)$ both sums are 1.47, well inside the failing region.

The good part of the quadrant $0\le s,t\le1/2$ has corners $(0,0)$, $(1/2,0)$, $(p,p)$ and $(0,1/2)$, where $p+cp=1/2$, so $p=1/[2(1+c)]$. The diagonal divides it into two triangles, each with base $1/2$ and height $p$. Their total area is $p/2=1/[4(1+c)]$. The bad part is

$$\frac14-\frac1{4(1+c)}=\frac{c}{4(1+c)}.$$

Two of the four quadrants contribute, and the whole cell has unit area in these coordinates, so the failing fraction is

$$F=\frac{c}{2(1+c)}.$$

This is $1/6$ at 60°, 0.103 at 75°, 0.0086 at 89° and zero at 90°. As the rhombus approaches a square, $F$ vanishes in proportion to $c$.

The error has a definite sign. Rounding returns a genuine image, so its distance is never shorter than the nearest one. At 60° it is also never more than $\sqrt3$ times too long. To see this, take a failing point with $s\ge t>0$, for which the shift by $\mathbf a_1$ is the best. Let $f=s^2+t^2+st$ be the rounded squared length and $f-g$ the nearest one, in units of $a^2$, with $g=2s+t-1$. The claim $f\le3(f-g)$ is equivalent to $2f-3g\ge0$. With $s=1/2-x$ and $t=1/2-y$, where $x,y\ge0$,

$$2f-3g=3x+2(x^2+y^2+xy)\ge0.$$

Equality requires $x=y=0$, the corner of the folded region. This is the centre of the rhombus with which we began, and $(0.49,0.49)$ lies close to the worst case.

## When rounding can be trusted

Two different statements are useful, and they should not be confused.

First, rounding finds every image shorter than half the smallest perpendicular width, $h_{\min}/2$. For such an image the bound gives $|s_i|<1/2$, so rounding returns it from whichever copy one starts. In the 60° rhombus

$$\frac{h}{2}=\frac{\sqrt3}{4}a=0.433a,$$

which is 0.520 nm for $a=1.2$ nm.

Second, if the returned length is below $L/2$, where $L$ is the shortest nonzero lattice vector, it is certainly the nearest distance. Any other image differs by a lattice vector $\mathbf T$, and

$$|\mathbf d-\mathbf T|\ge|\mathbf T|-|\mathbf d|>L-\frac L2=\frac L2>|\mathbf d|.$$

In the rhombus $L=a$, so this limit is 0.600 nm.

Between 0.520 and 0.600 nm lies the trap. A neighbour there is the unique nearest image, yet rounding may replace it by a longer one. The displacement $(0.49,0.255)$ is an example: its true length, 0.530 nm, is just above the safe radius.

Beyond $a/2$ the nearest image alone may not suffice, even when found correctly. With a cutoff slightly above their common length of 0.6004 nm, both tied images of $(0.49,0.49)$ are neighbours and both must be counted.

## How to find the nearest image

Round first, and call the resulting length $R$. The nearest image is no longer than $R$, so its integers satisfy

$$s_i-\frac{R}{h_i}\le n_i\le s_i+\frac{R}{h_i}.$$

Searching this finite range gives the nearest distance in any cell, in two or three dimensions. Replacing $R$ by a cutoff radius gives a range that contains all images within the cutoff.

For the 60° rhombus the range reduces to $n_i\in\{-1,0,1\}$, as shown above. That shortcut is not general. The vectors $\mathbf a_1$ and $\mathbf a_2+3\mathbf a_1$ span the same lattice, but the cell is long and thin. For 2000 displacements drawn uniformly in its fractional coordinates, a search over $-1,0,1$ missed the nearest image in about a fifth of cases.

Choosing a more compact basis shortens the search but cannot make rounding safe in this lattice. An orthogonal primitive basis would need two lattice vectors whose lengths multiply to the cell area, $\sqrt3\,a^2/2$. A lattice vector $n\mathbf a_1+m\mathbf a_2$ has squared length $a^2(n^2+m^2+nm)$. The bracket is a positive integer unless $n=m=0$, so every nonzero vector has length at least $a$. The product would be at least $a^2$, which is too large.

A doubled cell does offer a way out. The vectors $\mathbf a_1$ and $2\mathbf a_2-\mathbf a_1$ are orthogonal, because $2\mathbf a_1\cdot\mathbf a_2-a^2=0$. They span a rectangle of twice the area, and every lattice vector belongs either to the rectangular lattice or to its copy shifted by $\mathbf a_2$. Round $\mathbf d$ and $\mathbf d-\mathbf a_2$ separately in the rectangular basis and keep the shorter result. Each rounding is correct within its own class, so the result is correct for the whole lattice.

## What it does to an amorphous model

An amorphous structure has neighbours in all directions, so a failure confined to certain directions becomes a loss in the radial neighbour count. Consider a prism with the 60° rhombus as base and a perpendicular height of at least $a$. The vertical coordinate is then harmless, and the shortest lattice vector is still $a$.

Place an atom at the origin and look at neighbours at distance $r\le a/2$. Rounding misses those beyond one of the four side planes, which lie at distance $h/2$. Each plane cuts a cap of area $2\pi r(r-h/2)$ from the sphere of area $4\pi r^2$. The angular radius of a cap is $\arccos(h/2r)$, at most 30°, and the normals of adjacent planes are at least 60° apart, so the caps do not overlap. For surroundings of uniform density the lost fraction is

$$\phi(r)=4\cdot\frac{2\pi r(r-h/2)}{4\pi r^2}=2\left(1-\frac{h}{2r}\right),\qquad \frac h2\le r\le\frac a2.$$

Below $h/2$ nothing is lost. A lost neighbour does not reappear elsewhere within $a/2$, because its other images are at least $a-r\ge a/2$ away. For $a=1.2$ nm the loss is 7.6 % at 0.54 nm, 17.7 % at 0.57 nm and 26.8 % at 0.60 nm. A pair distribution function computed this way falls towards the edge of its range, although the structure has no such feature.

The total loss up to $R_c=a/2$ follows by integration. With $q=h/2$, the lost volume is

$$V_{\rm lost}=\int_q^{R_c}4\pi r^2\,2\left(1-\frac qr\right)dr=8\pi\left(\frac{R_c^3}{3}-\frac{qR_c^2}{2}+\frac{q^3}{6}\right)$$

$$=\frac{4\pi}{3}(R_c-q)^2(2R_c+q).$$

Let the prism also be 1.2 nm high and hold 38 formula units of HfO2, or 114 atoms. Its volume is 1.4965 nm³, and the other 113 atoms have a mean density of 75.5 nm⁻³. The lost volume is 0.0465 nm³, so each atom loses $75.5\times0.0465\approx3.5$ neighbours out of about 68, or 5 %.

Atoms exclude one another, so the uniform estimate needs a comparison. I generated 30 random packings of 114 points in this cell, inserting points one at a time and rejecting any closer than 0.18 nm to an earlier one. Counting pairs within 0.6 nm gave 67.9 neighbours per point with a full image search and 64.4 with rounding, again a loss of 3.5. These packings have no chemical bonding and are not models of HfO2.

The cell's mass density is 8.9 g/cm³, near the rough 9 g/cm³ of amorphous HfO2, and about a hundred atoms is a realistic size for a small simulated model. The rhombic base is chosen for the argument; a cubic box would have no rounding error. Hf–O bonds, roughly 0.2 nm long, lie far below the safe radius, so first-shell coordination is unaffected. Real HfO2 breaks the assumption of uniform surroundings. If the local density in the lost region differs from the mean by no more than 20 %, the loss changes by at most 0.7 neighbours per atom.

## A distance that jumps

The nearest distance is continuous as an atom moves, since it is the minimum of continuous functions. In the 60° rhombus the rounded distance is not. Hold $t=0.49$ and let $s$ increase through $1/2$. Rounding switches from $(0.5,0.49)$ to $(-0.5,0.49)$, and its distance drops from 1.029 to 0.594 nm, while the nearest distance stays at 0.594 nm.

Thermal motion can cause this switch. From $(0.49,0.49)$ the face $s=1/2$ is only $0.01h=0.0104$ nm away. Model an oxygen atom as a harmonic oscillator of mass $m$ and angular frequency $\omega$. Its mean energy is $m\omega^2\langle u^2\rangle$, because kinetic and potential energy have equal means, and it also equals $(\hbar\omega/2)\coth(\hbar\omega/2k_BT)$. Therefore

$$\langle u^2\rangle=\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}.$$

With a rough quantum $\hbar\omega=40$ meV and $T=300$ K, the root-mean-square motion along one axis is 0.0071 nm. For two oxygen atoms moving independently the relative motion is $\sqrt2$ times larger, 0.010 nm, about the distance to the face. The displacement is Gaussian in this model, and the probability of being beyond that face is 0.15.

If $s$ alone has crossed, rounding happens to give the right image. If $t$ has crossed its own face as well, both coordinates fold to values near $-1/2$ and the long distance returns. A pair energy that is still appreciable at 0.6 nm but negligible at 1 nm would then jump without any physical cause if computed from rounded distances. An energy that vanishes beyond $h_{\min}/2$ is safe from such jumps at every displacement. The atoms have hardly moved; what has changed is the integer chosen by a rule that does not measure length.
